# Comment on a soft-mode argument about lambda and Tc: a program that tests the result

```python
"""
Result under test (isotropic Eliashberg theory, harmonic phonons):
when a phonon group softens at fixed moment a = 2*integral(w*alpha2F), its
lambda = a/w^2 diverges, but Tc rises monotonically to a finite limit.
If the AREA of alpha2F is held fixed instead, Tc peaks and falls.

Symbols: modes = list of (moment a in eV^2, frequency w in eV);
T = k_B * temperature in eV; nu_l = 2 pi T l (boson Matsubara frequency);
lam[l] = sum a/(w^2 + nu_l^2); phi_n = gap_n/|fermion frequency n|;
kappa = top eigenvalue of the pairing matrix, zero at Tc;
mu = Coulomb pseudopotential.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

KB = constants.k / constants.e      # eV per kelvin
NF = 64                             # positive fermion frequencies kept


def lam_nonzero(modes, T, count):
    """Kernel for l >= 1; entry l = 0 is set to zero because it cancels."""
    nu = 2 * np.pi * T * np.arange(1, count)
    lam = np.zeros(count)
    for a, w in modes:
        lam[1:] += a / (w**2 + nu**2)
    return lam


def pairing_matrix(lam, nf, mu=0.0):
    n = np.arange(nf)
    K = lam[abs(n[:, None] - n)] + lam[n[:, None] + n + 1] - 2 * mu
    K[n, n] -= 2 * n + 1 + 2 * np.cumsum(lam)[:nf]
    return K


def kappa(modes, T, nf=NF, mu=0.0):
    K = pairing_matrix(lam_nonzero(modes, T, 2 * nf), nf, mu)
    return np.linalg.eigvalsh(K)[-1]


def find_tc(modes, nf=NF):
    scale = np.sqrt(sum(a for a, w in modes))
    return brentq(lambda T: kappa(modes, T, nf), 0.02 * scale, 0.5 * scale,
                  xtol=1e-14)


def sensitivities(phi):
    """d kappa / d lam[l], l = 1..2*nf-1, from sums over frequency pairs."""
    nf = len(phi)
    p = np.concatenate([phi, np.zeros(2 * nf)])
    D = []
    for l in range(1, 2 * nf):
        opposite = 0.5 * np.sum((p[:l] + p[:l][::-1])**2)
        same = np.sum((p[:nf] - p[l:l + nf])**2)
        D.append(opposite - same)
    return np.array(D)


def response(modes):
    """Function R(w) = dTc/da for moment a added at frequency w."""
    T = find_tc(modes)
    K = pairing_matrix(lam_nonzero(modes, T, 2 * NF), NF)
    phi = np.linalg.eigh(K)[1][:, -1]
    phi = phi * np.sign(phi[0])
    D = sensitivities(phi)
    nu2 = (2 * np.pi * T * np.arange(1, 2 * NF))**2
    slope = sum(np.sum(D * 2 * a * nu2 / T / (w**2 + nu2)**2)
                for a, w in modes)
    return T, phi, D, lambda w: np.sum(D / (w**2 + nu2)) / slope


def nonlinear_gap(modes, T, extra_zero_term=0.0, steps=8000):
    """Iterate the nonlinear equations; return lowest-frequency gap.

    All sums, including the one in Z, stop at NF positive frequencies. This
    makes the gap printed below for 0.99 Tc about 2 percent too large.
    """
    n = np.arange(-NF, NF)
    wn = (2 * n + 1) * np.pi * T
    nu = 2 * np.pi * T * (n[:, None] - n)
    lam = sum(a / (w**2 + nu**2) for a, w in modes)
    lam = lam + extra_zero_term * np.eye(2 * NF)
    gap = np.full(2 * NF, 1e-3)
    for _ in range(steps):
        root = np.sqrt(wn**2 + gap**2)
        Z = 1 + np.pi * T / wn * (lam @ (wn / root))
        gap = np.pi * T * (lam @ (gap / root)) / Z
    return gap[NF]


# ---- model ----
W0, LAM0, F = 0.030, 0.8, 0.10
A = LAM0 * W0**2
rest = ((1 - F) * A, W0)


def fixed_moment(w):
    return [rest, (F * A, w)]


def fixed_area(w):
    return [rest, (F * A * w / W0, w)]


# Allen-Dynes formula at mu* = 0 without its strong-coupling factors; the
# fall to zero as w -> 0 belongs to this uncorrected form. The factors make
# the limit finite but do not make it right: it is then about 0.0050 eV,
# against 0.0032 eV from the gap equations, and for a small soft share a
# false peak and dip remain.
def log_formula(w):
    l_rest, l_soft = (1 - F) * LAM0, F * A / w**2
    lam = l_rest + l_soft
    wlog = np.exp((l_rest * np.log(W0) + l_soft * np.log(w)) / lam)
    return wlog / 1.2 * np.exp(-1.04 * (1 + lam) / lam)


# ---- oscillator: 2*w*|<1|x|0>|^2 does not depend on w (mass 1) ----
x = np.linspace(-9, 9, 451)
h = x[1] - x[0]
for w in (0.5, 1.0):
    H = np.diag(1 / h**2 + 0.5 * w**2 * x**2)
    H -= 0.5 / h**2 * (np.eye(len(x), k=1) + np.eye(len(x), k=-1))
    vec = eigh(H, subset_by_index=[0, 1])[1]
    assert abs(2 * w * (vec[:, 1] @ (x * vec[:, 0]))**2 - 1) < 2e-3

# ---- Tc at fixed moment and at fixed area ----
freqs = np.array([0.030, 0.020, 0.015, 0.010, 0.005, 0.002, 0.001, 0.0001])
tc_m = np.array([find_tc(fixed_moment(w)) for w in freqs])
tc_a = np.array([find_tc(fixed_area(w)) for w in freqs])
tc_f = np.array([log_formula(w) for w in freqs])
tc_limit = find_tc(fixed_moment(0.0))
tc_removed = find_tc([rest])
tc_ceiling = find_tc([(A, 0.0)])
coef = find_tc([(1.0, 0.0)])
assert np.all(np.diff(tc_m) > 0) and tc_m[-1] < tc_limit < tc_ceiling
assert abs(tc_m[-1] / tc_limit - 1) < 1e-4
assert 0 < np.argmax(tc_a) < len(freqs) - 1 and tc_a[-1] < tc_a[0]
# At fixed area the soft group keeps a moment proportional to w, so Tc
# approaches the value without the group linearly in w. Tolerance: the
# second-order terms in the small remaining moment.
excess = tc_a[-1] - tc_removed
excess_linear = F * A * freqs[-1] / W0 * response([rest])[3](0.0)
assert abs(excess / excess_linear - 1) < 2e-2
assert 0 < np.argmax(tc_f) < len(freqs) - 1 and tc_f[-1] < tc_f[0]
assert abs(tc_ceiling / np.sqrt(A) / coef - 1) < 1e-8
assert coef > 1 / (2 * np.pi)
for modes in (fixed_moment(W0), fixed_moment(0.0), [(A, 0.0)]):
    assert abs(find_tc(modes, 128) / find_tc(modes) - 1) < 1e-5

# ---- nonlinear equations bracket Tc; the l = 0 term has no effect ----
soft = fixed_moment(0.005)
tc_soft = find_tc(soft)
gap_below = nonlinear_gap(soft, 0.99 * tc_soft)
gap_below_extra = nonlinear_gap(soft, 0.99 * tc_soft, 1.0)
gap_above = nonlinear_gap(soft, 1.01 * tc_soft)
assert gap_below > 1e-4 and gap_above < 1e-6
assert abs(gap_below_extra / gap_below - 1) < 1e-3

# ---- eigenvector shape, positivity and size of the sensitivities ----
for modes in (fixed_moment(W0), soft, [(A, 0.0)]):
    T, phi, D, R = response(modes)
    assert np.all(phi > 0) and np.all(np.diff(phi) < 0)
    bound = np.convolve(phi, phi)
    assert np.all(D >= bound - 1e-12)
    lam = lam_nonzero(modes, T, 2 * NF)
    for l in (1, 2, 5):
        ends = []
        for s in (1e-5, -1e-5):
            trial = lam.copy()
            trial[l] += s
            ends.append(np.linalg.eigvalsh(pairing_matrix(trial, NF))[-1])
        assert abs((ends[0] - ends[1]) / 2e-5 - D[l - 1]) < 1e-6

# ---- response of Tc against finite differences ----
start = fixed_moment(W0)
T0, phi0, D0, R0 = response(start)
for w in (0.002, 0.010, 0.040):
    d = 1e-7
    fd = (find_tc(start + [(d, w)]) - find_tc(start + [(-d, w)])) / (2 * d)
    assert abs(fd / R0(w) - 1) < 1e-4
grid = np.linspace(0, 0.08, 400)
assert np.all(np.diff([R0(w) for w in grid]) < 0)


def area_peak(R):
    return minimize_scalar(lambda w: -2 * w * R(w), bounds=(0.002, 0.1),
                           method="bounded", options={"xatol": 1e-8}).x


w_resp = area_peak(R0)
w_half = brentq(lambda w: R0(w) - 0.5 * R0(0.0), 1e-4, 0.2)
linear_gain = F * A * (R0(0.0) - R0(W0))
w_best = minimize_scalar(lambda w: -find_tc(fixed_area(w)),
                         bounds=(0.003, 0.030), method="bounded",
                         options={"xatol": 1e-7}).x
tc_best = find_tc(fixed_area(w_best))
assert abs(area_peak(response(fixed_area(w_best))[3]) / w_best - 1) < 1e-2

# ---- Coulomb repulsion: softening still strengthens pairing ----
T_MU, MU = 0.002, 0.1
kap_mu = [kappa(fixed_moment(w), T_MU, mu=MU) for w in freqs]
assert np.all(np.diff(kap_mu) > 0)

# ---- lambda when w^2 = gap^2 + W0^2 x^2 around one softening point ----
w_min = 1e-4
r = w_min / W0
closed = {3: 3 * (1 - r * np.arctan(1 / r)),
          2: np.log(1 + 1 / r**2),
          1: np.arctan(1 / r) / r}
lam_point = {}
for dim in (3, 2, 1):
    avg = quad(lambda y: dim * y**(dim - 1) / (r**2 + y**2), 0, 1,
               points=[r, 10 * r], limit=200)[0]
    assert abs(avg / closed[dim] - 1) < 1e-7
    lam_point[dim] = F * A / W0**2 * avg

# ---- output ----
print(f"Starting frequency of all modes: {W0:.3f} eV")
print(f"Starting lambda: {LAM0:.2f};  softening share of moment: {F:.2f}")
print(f"Total moment A: {A:.6f} eV^2;  sqrt(A): {np.sqrt(A):.5f} eV")
print("Fixed moment: w (eV), lambda, k_B Tc (eV), log formula (eV)")
for w, t, g in zip(freqs, tc_m, tc_f):
    lam_tot = (1 - F) * LAM0 + F * A / w**2
    print(f"  {w:.4f}  {lam_tot:9.3f}  {t:.6f}  {g:.6f}")
print("Fixed area: w (eV), lambda, k_B Tc (eV)")
for w, t in zip(freqs, tc_a):
    lam_tot = (1 - F) * LAM0 + F * LAM0 * W0 / w
    print(f"  {w:.4f}  {lam_tot:8.3f}  {t:.6f}")
print(f"Start: k_B Tc = {tc_m[0]:.6f} eV, Tc = {tc_m[0]/KB:.2f} K")
print(f"Soft limit, fixed moment: {tc_limit:.6f} eV, {tc_limit/KB:.2f} K")
print(f"Gain at soft limit: {tc_limit-tc_m[0]:.6f} eV, "
      f"{100*(tc_limit/tc_m[0]-1):.2f} percent")
print(f"Linear-response estimate of that gain: {linear_gain:.6f} eV")
print(f"Soft group removed: {tc_removed:.6f} eV, {tc_removed/KB:.2f} K")
print(f"Fixed area, w=0.0001 eV, excess over removed: {excess:.3e} eV")
print(f"Linear-response value of that excess: {excess_linear:.3e} eV")
print(f"All modes soft (ceiling): {tc_ceiling:.6f} eV, "
      f"{tc_ceiling/KB:.2f} K")
print(f"Ceiling coefficient k_B Tc/sqrt(A): {coef:.4f}")
print(f"One-frequency lower bound 1/(2 pi): {1/(2*np.pi):.4f}")
print(f"Fixed-area optimum: w = {w_best:.4f} eV, k_B Tc = {tc_best:.6f} eV")
print(f"Optimum w/(k_B Tc): {w_best/tc_best:.2f}")
print(f"First boson frequency at starting Tc: {2*np.pi*T0:.5f} eV")
print(f"Response to area peaks at w/(k_B Tc): {w_resp/T0:.2f}")
print(f"Response to moment at w=0: {R0(0.0):.4f} 1/eV")
print(f"Response to moment at w=0.030 eV: {R0(W0):.4f} 1/eV")
print(f"Response to moment halves at w/(k_B Tc): {w_half/T0:.2f}")
print(f"Gap at 0.99 Tc, w=0.005 eV: {gap_below:.6f} eV")
print(f"Same with lambda(0) raised by 1: {gap_below_extra:.6f} eV")
print(f"Gap at 1.01 Tc, w=0.005 eV: {gap_above:.1e} eV")
print(f"mu*={MU}, k_B T={T_MU} eV: kappa at w=0.030 eV: {kap_mu[0]:.4f}")
print(f"mu*={MU}, k_B T={T_MU} eV: kappa at w=0.0001 eV: {kap_mu[-1]:.4f}")
print(f"Point softening, W={W0:.3f} eV, minimum w={w_min:.4f} eV:")
for dim in (3, 2, 1):
    print(f"  lambda of the group in {dim} dimension(s): "
          f"{lam_point[dim]:.4f}")
print("all good")
```

Printed output:

```
Starting frequency of all modes: 0.030 eV
Starting lambda: 0.80;  softening share of moment: 0.10
Total moment A: 0.000720 eV^2;  sqrt(A): 0.02683 eV
Fixed moment: w (eV), lambda, k_B Tc (eV), log formula (eV)
  0.0300      0.800  0.002618  0.002408
  0.0200      0.900  0.002810  0.002566
  0.0150      1.040  0.002936  0.002626
  0.0100      1.440  0.003063  0.002478
  0.0050      3.600  0.003158  0.001579
  0.0020     18.720  0.003188  0.000618
  0.0010     72.720  0.003193  0.000300
  0.0001   7200.720  0.003194  0.000029
Fixed area: w (eV), lambda, k_B Tc (eV)
  0.0300     0.800  0.002618
  0.0200     0.840  0.002636
  0.0150     0.880  0.002623
  0.0100     0.960  0.002574
  0.0050     1.200  0.002461
  0.0020     1.920  0.002350
  0.0010     3.120  0.002305
  0.0001    24.720  0.002261
Start: k_B Tc = 0.002618 eV, Tc = 30.38 K
Soft limit, fixed moment: 0.003194 eV, 37.06 K
Gain at soft limit: 0.000576 eV, 21.99 percent
Linear-response estimate of that gain: 0.000842 eV
Soft group removed: 0.002256 eV, 26.18 K
Fixed area, w=0.0001 eV, excess over removed: 5.014e-06 eV
Linear-response value of that excess: 5.029e-06 eV
All modes soft (ceiling): 0.004903 eV, 56.90 K
Ceiling coefficient k_B Tc/sqrt(A): 0.1827
One-frequency lower bound 1/(2 pi): 0.1592
Fixed-area optimum: w = 0.0205 eV, k_B Tc = 0.002636 eV
Optimum w/(k_B Tc): 7.79
First boson frequency at starting Tc: 0.01645 eV
Response to area peaks at w/(k_B Tc): 7.82
Response to moment at w=0: 16.5895 1/eV
Response to moment at w=0.030 eV: 4.8934 1/eV
Response to moment halves at w/(k_B Tc): 7.09
Gap at 0.99 Tc, w=0.005 eV: 0.001312 eV
Same with lambda(0) raised by 1: 0.001312 eV
Gap at 1.01 Tc, w=0.005 eV: 2.0e-12 eV
mu*=0.1, k_B T=0.002 eV: kappa at w=0.030 eV: -0.1370
mu*=0.1, k_B T=0.002 eV: kappa at w=0.0001 eV: 0.4356
Point softening, W=0.030 eV, minimum w=0.0001 eV:
  lambda of the group in 3 dimension(s): 0.2387
  lambda of the group in 2 dimension(s): 0.9126
  lambda of the group in 1 dimension(s): 37.6191
all good
```
